# Brinkman-Dynes-Rowell tunnel conductance and its displaced minimum

## Result

Two metals are separated by an insulator of thickness \(d\) and barrier mass \(m\). The barrier stands \(\varphi_1\) above the Fermi level at electrode 1 and \(\varphi_2\) at electrode 2. Write

\[
\varphi=\tfrac12(\varphi_1+\varphi_2),\quad \Delta=\varphi_2-\varphi_1,\quad v=eV,\quad \alpha=\frac{2\sqrt{2m}\,d}{\hbar},\quad S=\alpha\sqrt{\varphi}.
\]

Here \(e>0\), and positive \(V\) makes electrode 2 positive, so electrons flow from 1 to 2. At zero temperature, with the transmission taken as the bare WKB exponential for parabolic dispersion in the barrier,

\[
\frac{G(V)}{G(0)}=1-\frac{\alpha\Delta}{24\varphi^{3/2}}\,v+\frac{\alpha^2}{32\varphi}\,v^2,\qquad
G(0)=\frac{e^2}{h^2}\frac{\sqrt{2m\varphi}}{d}\,e^{-S}.
\]

\(G=dJ/dV\) is the differential conductance per area. The minimum lies at

\[
v_{\min}=\frac{2\Delta}{3S},
\]

on the side where the electrode with the higher barrier is positive. The conditions are \(S\gg1\), \(|\Delta|\ll\varphi\), \(S\Delta^2/(96\varphi^2)\ll1\) and \(S|v|/(4\varphi)<1\). There is one more: reflection at the interfaces, which the bare exponential omits, must not add a comparable linear term. The example below breaks this last condition.

## The current

The transverse wavevector \(k\) is conserved. Each value of \(k\) is a one-dimensional channel with two spins, so

\[
J=\frac{2e}{h}\int\frac{d^2k}{(2\pi)^2}\int dE\,T\,(f_1-f_2).
\]

Let \(t=\hbar^2k^2/2m\), with the barrier mass. Then \(d^2k=\pi\,d(k^2)=2\pi m\,dt/\hbar^2\). Measure \(E\) from the midpoint of the two Fermi levels, which lie at \(\pm v/2\). At zero temperature

\[
J=C\int_{-v/2}^{v/2}dE\int_0^\infty dt\,T,\qquad C=\frac{em}{2\pi^2\hbar^3}.
\]

The infinite upper limit assumes electrode Fermi surfaces much wider than the range of \(k\) that tunnels.

From the same midpoint, the barrier is \(\varphi_1+v/2\) high at electrode 1 and \(\varphi_2-v/2\) at electrode 2. With \(s=x/d\),

\[
U(s)=\varphi+D(s-\tfrac12),\qquad D=\Delta-v .
\]

The mean height no longer depends on bias. The decay rate obeys \(\kappa^2=2m(U-E+t)/\hbar^2\), so with \(w=\varphi-E+t\)

\[
T=\exp\left[-\alpha\int_0^1\sqrt{w+D(s-\tfrac12)}\,ds\right].
\]

## First case: flat barrier, vanishing bias

Set \(D=0\) and \(E=0\). With \(y=\sqrt{\varphi+t}\), \(dt=2y\,dy\),

\[
A=\int_0^\infty e^{-\alpha\sqrt{\varphi+t}}dt=2\int_{\sqrt\varphi}^\infty y\,e^{-\alpha y}dy=\frac{2(S+1)}{\alpha^2}e^{-S}.
\]

For small bias \(J=CvA\), hence \(G(0)=eCA\). To leading order \(A=2\sqrt\varphi\,e^{-S}/\alpha=\hbar\sqrt\varphi\,e^{-S}/(\sqrt{2m}\,d)\), and

\[
G(0)=\frac{e^2m}{2\pi^2\hbar^3}\frac{\hbar\sqrt\varphi}{\sqrt{2m}\,d}e^{-S}
=\frac{e^2\sqrt{2m\varphi}}{4\pi^2\hbar^2d}e^{-S},
\]

which is the stated prefactor because \(4\pi^2\hbar^2=h^2\). Keeping the full \(A\) multiplies it by \(1+1/S\). A direct sum over a Cartesian grid of transverse wavevectors, for \(\varphi=3.5\) eV, \(d=1.5\) nm and \(m=0.42\,m_e\), agrees with the corrected form to one part in \(10^6\).

## Second case: equal barriers under bias

Bias opens an energy window and tilts the barrier. For the tilt, put \(x=D(s-\frac12)\) and expand:

\[
\sqrt{w+x}=\sqrt w+\frac{x}{2w^{1/2}}-\frac{x^2}{8w^{3/2}}+\frac{x^3}{16w^{5/2}}-\frac{5x^4}{128w^{7/2}}+\dots
\]

Odd powers average to zero over \(0<s<1\). The averages of \((s-\frac12)^2\) and \((s-\frac12)^4\) are \(1/12\) and \(1/80\), so

\[
-\ln T=\alpha\left[\sqrt w-\frac{D^2}{96w^{3/2}}-\frac{D^4}{2048w^{7/2}}-\dots\right].
\]

A tilt of either sign raises the transmission at fixed mean height.

For the window, \(\sqrt{\varphi-E}\simeq\sqrt\varphi-E/(2\sqrt\varphi)\), so the transmission grows as \(e^{cE}\) with \(c=\alpha/(2\sqrt\varphi)=S/(2\varphi)\). Then

\[
J\propto\int_{-v/2}^{v/2}e^{cE}dE=\frac2c\sinh\frac{cv}{2}=v+\frac{c^2v^3}{24}+\dots
\]

Differentiation gives \(\cosh(cv/2)=1+c^2v^2/8+\dots\), and \(c^2/8=\alpha^2/(32\varphi)\). This is the quadratic term. The series is useful while \(cv/2=Sv/(4\varphi)\) is below about one.

With \(\Delta=0\), \(D^2=v^2\), and the tilt adds \(\alpha v^3/(96\varphi^{3/2})\) to \(J\), or \(\alpha v^2/(32\varphi^{3/2})\) to \(G\). This is smaller than the window term by \(1/S\) and is dropped at leading order. No linear term appears, as the symmetry between the electrodes requires.

## General case: unequal barriers

Now

\[
D^2=\Delta^2-2\Delta v+v^2 .
\]

The constant \(\Delta^2\) rescales \(G(0)\) by about \(\exp[S\Delta^2/(96\varphi^2)]\), which the stated condition keeps near one. The cross term multiplies \(T\) by \(1-\alpha\Delta v/(48\varphi^{3/2})\). Since \(J\) carries a further factor \(v\) from the window, this term is quadratic in \(J\), and differentiation doubles it:

\[
c_1=-\frac{\alpha\Delta}{24\varphi^{3/2}},\qquad c_2=\frac{\alpha^2}{32\varphi}.
\]

Setting \(c_1+2c_2v=0\) gives

\[
v_{\min}=\frac{\alpha\Delta}{24\varphi^{3/2}}\,\frac{16\varphi}{\alpha^2}=\frac{2\Delta}{3\alpha\sqrt\varphi}=\frac{2\Delta}{3S}.
\]

The position is a compromise. At the central energy the transmission is least when \(D=0\), that is at \(v=\Delta\), where the bias has flattened the barrier. The conductance, however, is the slope of the current. The tilt contributes a term proportional to \(v(v-\Delta)^2\) to \(J\), and the slope of this term is least at \(v=2\Delta/3\). The window term alone has its minimum conductance at \(v=0\). For a thick barrier the window wins, and the minimum moves only a small fraction of the way towards \(2\Delta/3\). Exchanging the electrodes reverses \(\Delta\) and the displacement.

The depth of the minimum below \(G(0)\), relative to \(G(0)\), is

\[
\frac{c_1^2}{4c_2}=\frac{\alpha^2\Delta^2}{576\varphi^3}\,\frac{8\varphi}{\alpha^2}=\frac{\Delta^2}{72\varphi^2}.
\]

At this order it does not depend on thickness.

## Finite thickness

The corrections in \(1/S\) can be summed at first order in \(\Delta\). Use \(w\) as the transverse variable and drop \(\Delta^2\):

\[
\int_0^\infty T\,dt=\int_{\varphi-E}^\infty dw\,e^{-\alpha\sqrt w}\left[1+\frac{\alpha(v^2-2\Delta v)}{96w^{3/2}}\right].
\]

The first term equals \(A\) at \(E=0\). Its first derivative with respect to \(E\) is \(e^{-\alpha\sqrt{\varphi-E}}\), so its second derivative at \(E=0\) is \(\alpha e^{-S}/(2\sqrt\varphi)\). The second term needs

\[
B=\int_\varphi^\infty\frac{e^{-\alpha\sqrt w}}{w^{3/2}}dw=\frac{2E_2(S)}{\sqrt\varphi},\qquad E_2(S)=\int_1^\infty\frac{e^{-Su}}{u^2}du .
\]

Odd powers of \(E\) cancel over the window. Through third order in \(v\),

\[
\frac JC=Av+\frac{\alpha e^{-S}}{48\sqrt\varphi}v^3+\frac{\alpha B}{96}(v^3-2\Delta v^2).
\]

Terms of order \(D^4\) that are linear in \(\Delta\) enter \(J\) only at \(v^4\). Differentiate, divide by \(A\), and define \(g=e^SE_2(S)\):

\[
c_1=-\frac{\Delta S^3g}{24\varphi^2(S+1)},\qquad
c_2=\frac{S^3(1+g)}{32\varphi^2(S+1)},
\]

\[
v_{\min}=-\frac{c_1}{2c_2}=\frac{2\Delta}{3}\frac{g}{1+g}\simeq\frac{2\Delta}{3(S+3)}.
\]

The last form uses \(g=1/S-2/S^2+\dots\simeq1/(S+2)\), from integration by parts. As \(S\to\infty\) the leading result returns. The linear coefficient approaches its limit slowly, with relative error \(3/S\), while the \(1/S\) corrections to \(c_2\) cancel. Coefficients extracted from the numerical double integral at \(d=1.5\), 3 and 6 nm, with \(\varphi=3.5\) eV, \(\Delta=0.02\) eV and \(m=0.42\,m_e\), agree with these formulas within 0.1 %.

## Numbers for a thin SiO2 barrier

Take 1.5 nm of SiO2 with \(\varphi_1=3.2\) eV, \(\varphi_2=3.8\) eV and \(m=0.42\,m_e\), rough typical values for metal contacts. Then \(\varphi=3.5\) eV, \(\Delta=0.6\) eV, \(\alpha=9.961\) eV\(^{-1/2}\) and \(S=9.961\sqrt{3.5}=18.6\). The leading coefficients are

\[
c_1=-\frac{9.961\times0.6}{24\times3.5^{3/2}}=-0.0380\ \mathrm{V^{-1}},\qquad
c_2=\frac{9.961^2}{32\times3.5}=0.886\ \mathrm{V^{-2}},
\]

and \(V_{\min}=2(0.6)/(3\times18.6)\) V, or 21.5 mV. The finite-thickness formula gives 18.57 mV and the full WKB integral 18.58 mV. The integral gives \(G(0)=21.8\) S/cm², a resistance-area product of \(4.6\times10^6\) Ω µm². The leading formula gives 20.6 S/cm²; the factor \(1+1/S\) accounts for most of the difference.

The minimum is very shallow: the leading formula puts it 0.04 % below \(G(0)\), and the finite-thickness coefficients 0.03 %. The asymmetry shows more clearly at larger bias: \(G/G(0)\) is 1.0122 at −0.1 V and 1.0055 at +0.1 V. At +0.6 V the parabola is 1.5 % below the full integral, and at +1.0 V it is 8 % below. Most of that gap is the rest of the window factor: at 1 V, \(\cosh(cv/2)=\cosh1.33\simeq2.02\) exceeds its quadratic truncation 1.89 by 0.14, while the integral, 2.01, exceeds the parabola, 1.85, by 0.16.

## What the bare exponential leaves out

At each interface \(\psi\) and \(\psi'/\text{mass}\) are continuous. Let \(a=k_z/m_e\) in the electrode, with \(k_z\) the wavevector normal to the film, and \(b=\kappa/m\) in the barrier. At the entrance, \(1+r=\tau\) and \(ia(1-r)=-b\tau\) give \(|\tau|^2=4a_1^2/(a_1^2+b_1^2)\). The WKB amplitude carries \(\sqrt{\kappa_1/\kappa_2}=\sqrt{b_1/b_2}\) across. The same matching at the exit gives \(4b_2^2/(a_2^2+b_2^2)\). With the flux ratio \(a_2/a_1\), the transmission becomes \(p_1p_2\) times the exponential, where

\[
p=\frac{4ab}{a^2+b^2}=\frac{4\sqrt{KU/(m_em)}}{K/m_e+U/m}.
\]

\(K\) is the kinetic energy in the electrode and \(U\) the local barrier height, at \(E=t=0\). If the electrode Fermi energies are \(F_1,F_2\), then \(U_1=\varphi_1+v/2\), \(K_1=F_1-v/2\), \(U_2=\varphi_2-v/2\) and \(K_2=F_2+v/2\). With

\[
L=\left(\frac{\partial}{\partial U}-\frac{\partial}{\partial K}\right)\ln p=\frac1{2U}-\frac1{2K}-\frac{1/m-1/m_e}{K/m_e+U/m},
\]

\(\ln(p_1p_2)\) has slope \(\frac12(L_1-L_2)\) in \(v\). As before the factor doubles in \(G\), so matching adds \(L_1-L_2\) to \(c_1\). This does not grow with thickness, whereas the WKB term \(-S\Delta/(24\varphi^2)\) does. At 1.5 nm the small factor \(1/24\) makes them comparable.

A numerical solution of the Schrödinger equation with free-electron electrodes, at fixed \(\varphi_1\) and \(\varphi_2\), gives:

| \(F_1,F_2\) (eV) | \(L_1-L_2\) (1/V) | minimum (mV) |
|---|---|---|
| 10, 10 | +0.019 | 11.7 |
| 8, 12 | −0.019 | 31.9 |
| 12, 8 | +0.056 | −8.6 |

In the last row the displacement has the opposite sign to \(\Delta\). The bare WKB minimum is proportional to \(\Delta\) and lies at 18.6 mV for 0.6 eV, so reading the first row that way would give \(\Delta\simeq0.6\times11.7/18.6=0.38\) eV instead of 0.6 eV. The leading estimate \(-(c_1+L_1-L_2)/(2c_2)\), with the finite-thickness \(c_1,c_2\), gives about 8, 29 and −13 mV: the right order and signs, with errors of 3 to 5 mV. At 6 nm, for \(F_1=12\) and \(F_2=8\) eV, the shift caused by matching agrees with \(-(L_1-L_2)/(2c_2)\) within 20 %.

Dispersion matters even more. In the two-band Franz form with gap \(E_g\), \(w\) is replaced at \(t=0\) by \(q=w(1-w/E_g)\). Using \((1-2w/E_g)^2+4q/E_g=1\),

\[
\frac{d\sqrt q}{dw}=\frac{1-2w/E_g}{2\sqrt q},\qquad \frac{d^2\sqrt q}{dw^2}=-\frac1{4q^{3/2}} .
\]

The tilt term is \(\beta D^2\) with \(\beta=\alpha/(96q^{3/2})\), the energy slope is \(c_F=\alpha(1-2\varphi/E_g)/(2\sqrt q)\), and the energy curvature of \(\ln T\) is \(24\beta\). Neglecting the spread in \(t\), \(c_1=-4\Delta\beta\) and \(c_2=(c_F^2+24\beta)/8+3\beta\), so

\[
v_{\min}\simeq\frac{2\Delta\beta}{c_F^2/8+6\beta}.
\]

For \(E_g=9\) eV, a rough value, and unchanged \(m\), \(q=2.14\) eV, \(\beta=0.033\) eV\(^{-2}\) and \(c_F=0.76\) eV\(^{-1}\). The estimate is 0.147 V; the full integral, with \(\kappa^2=2m(q+t)/\hbar^2\), gives 0.149 V. The value is sensitive to the gap: 0.18 V for \(E_g=8\) eV and 0.12 V for 10 eV. Near mid-gap the transmission depends weakly on energy, so the window no longer holds the minimum close to zero.

## Beside a real dielectric

Real junctions break several of these assumptions. With the other settings fixed, \(G(0)\) rises by a factor of about 4 from wave matching, 22 from a classical image force with relative permittivity 2.1, and 47 from Franz dispersion. A thickness spread of 0.1 nm rms raises its mean by a factor of 2.4, while heating to 300 K adds 0.7 %. The image force moves the WKB minimum only to 18.2 mV. An absolute conductance from the simple formula can therefore be wrong by more than a factor of ten. A mass fitted to a measured conductance absorbs the missing effects at that thickness. The Franz factor is almost a pure rescaling of the mass, to about \(m(1-\varphi/E_g)=0.26\,m_e\), and this mass reproduces the Franz \(G(0)\) at both 1.5 and 3 nm. The matching factor stays near 4 from 1.5 to 12 nm, so a mass that absorbs it at one thickness gives the wrong conductance at another. The internal field is \((\Delta-v)/(ed)\): 4 MV/cm at zero bias and 6 MV/cm at −0.3 V, below a rough breakdown scale of 10 MV/cm for good thin SiO2. An interlayer dielectric is usually tens of nanometres thick or more. At 20 nm the same parameters give \(S=248\) and \(G(0)\) near \(10^{-100}\) S/cm², so measurable low-field leakage there must take another path, such as conduction through traps. With these SiO2 parameters, direct tunnelling at low bias is measurable only through a few nanometres at most; a lower barrier or a smaller mass reduces \(S\) and allows a thicker film. Even there, the coefficients of the parabola hold only for parabolic dispersion. For the 1.5 nm example, the Franz estimate above gives a quadratic coefficient \(c_F^2/8+6\beta\simeq0.27\) V\(^{-2}\), and the full integral 0.25 V\(^{-2}\). The parabolic model gives 0.89 V\(^{-2}\) at the same mass, and 0.54 V\(^{-2}\) with a minimum at 23 mV when its mass is lowered to give the same \(G(0)\), so barrier heights and thicknesses fitted with the simple formula are effective parameters. The numerical output below lists most of the computed values.

## Computed values

```
barrier heights: 3.20 and 3.80 eV
mean height 3.50 eV, difference 0.60 eV
thickness 1.50 nm, barrier mass 0.42 m_e
alpha = 9.9606 eV^-1/2, S = 18.635
G(0) leading: 20.617 S/cm2
G(0) with factor 1+1/S: 21.723 S/cm2
G(0) full WKB integral: 21.830 S/cm2
c1 leading -0.03803, refined -0.03274 1/V
c2 leading 0.88583, refined 0.88164 1/V^2
minimum, leading 2 diff/(3S): 21.466 mV
minimum, refined: 18.566 mV
minimum, full WKB integral: 18.579 mV
depth of minimum below G(0), leading: 0.0408 %
bias that flattens the barrier: 0.600 V
V=-0.3 V: G/G(0) WKB 1.0915, parabola 1.0911
V=-0.1 V: G/G(0) WKB 1.0122, parabola 1.0127
V=+0.1 V: G/G(0) WKB 1.0055, parabola 1.0051
V=+0.3 V: G/G(0) WKB 1.0704, parabola 1.0683
V=+0.6 V: G/G(0) WKB 1.3156, parabola 1.2961
V=+1.0 V: G/G(0) WKB 2.0101, parabola 1.8478
neglected effects: G(0) relative to WKB, and minimum
wave matching, Fermi energies 10, 10 eV: 3.977, 11.66 mV
  c1 added by matching, formula: +0.01879 1/V
wave matching, Fermi energies 8, 12 eV: 3.965, 31.90 mV
  c1 added by matching, formula: -0.01897 1/V
wave matching, Fermi energies 12, 8 eV: 3.909, -8.56 mV
  c1 added by matching, formula: +0.05612 1/V
image force, eps_r 2.1: 21.75, 18.22 mV
Franz dispersion, gap 9.0 eV: 46.59, 149.08 mV
G(0) at 300 K over G(0) at 0 K: 1.0074
thickness spread 0.1 nm rms raises mean G(0) by factor 2.38
internal field at +0.0 V: 4.00 MV/cm
internal field at -0.3 V: 6.00 MV/cm
20 nm film: S = 248.5, log10 of G(0) in S/cm2 = -99.6
```
